# Vanishing Interlayer Coupling of Conduction States at K in 2H Bilayers: a program that tests the result

```python
# Result under test: in a 2H bilayer the spin-conserving coupling between the
# dz2-like conduction states of the two layers is exactly zero at K, because
# their threefold-rotation eigenvalues differ.
# Model: two-centre hopping among metal d and chalcogen p orbitals.
# Lengths in nm, energies in eV, wave vectors in 1/nm. A, B, C are the three
# lateral sites of the triangular lattice; the rotation axis passes through A.
# "c" and "v" are the conduction and valence states of a separate layer.
import numpy as np
from scipy.constants import hbar, m_e, k as k_boltz, e as q_el

a, spacing, half_thick = 0.32, 0.62, 0.16
decay, cutoff = 0.05, 1.2345
V_PP, V_PD, V_DD = (1.0, -0.4), (3.5, -0.8), (-0.8, 0.2, 0.2)
R_PP, R_PD, R_DD = 0.32, 0.24, 0.32
E_D = np.array([0.0, 0.0, 0.0, -0.8, -0.8])   # z2, xz, yz, xy, x2-y2
E_P = np.array([-3.0, -3.0, -3.0])
LAM_M, LAM_X = 0.08, 0.05                     # spin-orbit strengths

a1 = np.array([a, 0.0])
a2 = np.array([a / 2, np.sqrt(3) * a / 2])
A, B, C = np.zeros(2), (a1 + a2) / 3, 2 * (a1 + a2) / 3
K = np.array([4 * np.pi / (3 * a), 0.0])

# d orbitals as normalized symmetric traceless tensors
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
for n, (i, j) in ((1, (0, 2)), (2, (1, 2)), (3, (0, 1))):
    D[n, i, j] = D[n, j, i] = 1 / np.sqrt(2)
D[4] = np.diag([1, -1, 0]) / np.sqrt(2)

KIND = "dppdpp"
START = [0, 5, 8, 11, 16, 19]
SL = [slice(s, s + (5 if t == "d" else 3)) for s, t in zip(START, KIND)]


def hopping(kind1, kind2, vec):
    """Two-centre block; vec points from the first atom to the second."""
    if kind1 == "d" and kind2 == "p":
        return hopping("p", "d", -vec).T
    r = np.linalg.norm(vec)
    u = vec / r
    if kind1 == "p" and kind2 == "p":
        uu = np.outer(u, u)
        block = V_PP[0] * uu + V_PP[1] * (np.eye(3) - uu)
        return block * np.exp(-(r - R_PP) / decay)
    w = D @ u
    s = w @ u
    sigma = np.sqrt(1.5) * s
    pi = np.sqrt(2) * (w - np.outer(s, u))
    if kind1 == "p":
        block = V_PD[0] * np.outer(u, sigma) + V_PD[1] * pi.T
        return block * np.exp(-(r - R_PD) / decay)
    ss, pp = np.outer(sigma, sigma), pi @ pi.T
    block = V_DD[0] * ss + V_DD[1] * pp + V_DD[2] * (np.eye(5) - ss - pp)
    return block * np.exp(-(r - R_DD) / decay)


def make_bilayer(metal_up=B, chalc_up=A, slip=(0.0, 0.0), strain=0.0):
    lateral = [A, B, B] + [np.asarray(p) + np.asarray(slip)
                           for p in (metal_up, chalc_up, chalc_up)]
    z0, h = spacing / 2, half_thick
    heights = [-z0, -z0 + h, -z0 - h, z0, z0 + h, z0 - h]
    stretch = np.array([1 + strain, 1.0, 1.0])
    pos = np.array([[p[0], p[1], z] for p, z in zip(lateral, heights)])
    cells = [n1 * a1 + n2 * a2 for n1 in range(-7, 8) for n2 in range(-7, 8)]
    cells = np.array([[c[0], c[1], 0.0] for c in cells])
    hops = []
    for i in range(6):
        for j in range(6):
            vecs = (cells + pos[j] - pos[i]) * stretch
            dist = np.linalg.norm(vecs, axis=1)
            for vec in vecs[(dist > 1e-6) & (dist < cutoff)]:
                hops.append((i, j, vec, hopping(KIND[i], KIND[j], vec)))
    return pos, hops


def hamiltonian(model, k):
    H = np.diag(np.concatenate([E_D, E_P, E_P] * 2)).astype(complex)
    for i, j, vec, block in model[1]:
        H[SL[i], SL[j]] += np.exp(1j * (k @ vec[:2])) * block
    return H


V_BAND, C_BAND = 6, 7      # seven filled orbitals per layer


def layer_coupling(H, band):
    low = np.linalg.eigh(H[:11, :11])[1][:, band]
    upp = np.linalg.eigh(H[11:, 11:])[1][:, band]
    return abs(low.conj() @ H[:11, 11:] @ upp)


# --- ideal 2H bilayer at K ---
ideal = make_bilayer()
H = hamiltonian(ideal, K)
assert np.allclose(H, H.conj().T, atol=1e-11)
e_low, v_low = np.linalg.eigh(H[:11, :11])
e_upp, v_upp = np.linalg.eigh(H[11:, 11:])
cL, cU = v_low[:, C_BAND], v_upp[:, C_BAND]
vL, vU = v_low[:, V_BAND], v_upp[:, V_BAND]
weight_c = abs(cL[0])**2
weight_v = abs(vL[3])**2 + abs(vL[4])**2
assert weight_c > 0.5 and weight_v > 0.5

# threefold rotation in the Bloch basis at K
co, si = -0.5, np.sqrt(3) / 2
R = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1.0]])
rot_d = np.einsum("bij,jk,akl,il->ba", D, R, D, R)
G = R[:2, :2] @ K - K
U3 = np.zeros((22, 22), complex)
for n in range(6):
    site_phase = np.exp(1j * (G @ ideal[0][n, :2]))
    U3[SL[n], SL[n]] = site_phase * (rot_d if KIND[n] == "d" else R)
assert np.abs(H @ U3 - U3 @ H).max() < 1e-10
eig_cL = cL.conj() @ U3[:11, :11] @ cL
eig_cU = cU.conj() @ U3[11:, 11:] @ cU
eig_vL = vL.conj() @ U3[:11, :11] @ vL
eig_vU = vU.conj() @ U3[11:, 11:] @ vU
omega = np.exp(2j * np.pi / 3)
assert abs(eig_cL - 1) < 1e-9 and abs(eig_cU - omega.conj()) < 1e-9
assert abs(eig_vL - omega) < 1e-9 and abs(eig_vU - omega) < 1e-9

t_bare = abs(H[0, 11])
t_cc, t_vv = layer_coupling(H, C_BAND), layer_coupling(H, V_BAND)
assert t_bare < 1e-10 and t_cc < 1e-10 and t_vv > 1e-4

# --- stacking controls ---
t_eclipsed = layer_coupling(hamiltonian(make_bilayer(A, C), K), C_BAND)
t_3r = layer_coupling(hamiltonian(make_bilayer(B, C), K), C_BAND)
assert t_eclipsed > 1e-3 and t_3r < 1e-10

# --- whole bilayer: degeneracy and remote-band mixing ---
e_bi, v_bi = np.linalg.eigh(H)
gap_K = e_bi[15] - e_bi[14]
assert gap_K < 1e-9
pair = v_bi[:, 14:16]
lam, mix = np.linalg.eig(pair.conj().T @ U3 @ pair)
state = pair @ mix[:, np.argmin(abs(lam - 1))]
other_c = abs(cU.conj() @ state[11:])
other_layer = np.linalg.norm(state[11:])**2
assert other_c < 1e-9 and abs(cL.conj() @ state[:11])**2 > 0.5
shift = e_bi[14] - e_low[C_BAND]


# --- linear, isotropic coupling near K ---
def splitting(q):
    e = np.linalg.eigvalsh(hamiltonian(ideal, K + q))
    return e[15] - e[14]


q0 = 0.002
dirs = [np.array([np.cos(t), np.sin(t)]) for t in np.arange(7) * 0.45]
slopes = np.array([splitting(q0 * d) / (2 * q0) for d in dirs])
assert slopes.min() > 1e-6
assert np.ptp(slopes) < 0.02 * slopes.mean()
assert abs(splitting(2 * q0 * dirs[1]) / splitting(q0 * dirs[1]) - 2) < 0.04
gamma = slopes.mean()
# nearest metal-metal paths only: explicit phase sum against its slope
paths = [B, B - a1, B - a2]
phases = np.array([np.exp(1j * (K @ p)) for p in paths])
assert abs(phases.sum()) < 1e-12
for d in dirs:
    path_sum = sum(np.exp(1j * ((K + 1e-4 * d) @ p)) for p in paths)
    assert abs(abs(path_sum) / 1e-4 - np.sqrt(3) * a / 2) < 1e-4


# --- broken threefold symmetry ---
def slip_coupling(s):
    return layer_coupling(hamiltonian(make_bilayer(slip=(s, 0.0)), K), C_BAND)


slip = 0.01
t_slip = slip_coupling(slip)
assert abs(slip_coupling(0.0002) / slip_coupling(0.0001) - 2) < 0.04
strain = 0.01
K_str = np.array([K[0] / (1 + strain), 0.0])
t_strain = layer_coupling(
    hamiltonian(make_bilayer(strain=strain), K_str), C_BAND)
assert t_strain > 1e-7

# --- spin-orbit coupling and a perpendicular field ---
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1.0, -1.0
L_p = [-1j * eps[k] for k in range(3)]
L_d = []
for k in range(3):
    J = -eps[k]
    turned = np.array([J @ t - t @ J for t in D])
    L_d.append(1j * np.einsum("bij,aji->ba", D, turned))
for L in (L_p, L_d):
    assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]


def spin_couplings(field):
    """c-c elements, rows lower up/down, columns upper up/down; field in V/nm."""
    Hf = H.copy()
    so = np.zeros((44, 44), complex)
    for n in range(6):
        Hf[SL[n], SL[n]] += field * ideal[0][n, 2] * np.eye(
            SL[n].stop - SL[n].start)
    for k in range(3):
        W = np.zeros((22, 22), complex)
        for n in range(6):
            W[SL[n], SL[n]] = LAM_M * L_d[k] if KIND[n] == "d" \
                else LAM_X * L_p[k]
        so += np.kron(W, pauli[k] / 2)
    Hs = np.kron(Hf, np.eye(2)) + so
    sz = np.kron(np.eye(11), pauli[2])
    sets = []
    for part in (slice(0, 22), slice(22, 44)):
        e, v = np.linalg.eigh(Hs[part, part])
        c = v[:, 14:16]
        spins = [np.real(c[:, n].conj() @ sz @ c[:, n]) for n in range(2)]
        assert max(spins) > 0.5 and min(spins) < -0.5
        sets.append(c[:, np.argsort(spins)[::-1]])
        split = e[15] - e[14]
    return abs(sets[0].conj().T @ Hs[:22, 22:] @ sets[1]), split


spin_zero, so_split = spin_couplings(0.0)
assert spin_zero.max() < 1e-9
field_MVcm = 1.0
field = field_MVcm * 0.1                      # 1 MV/cm = 0.1 V/nm
spin_field, _ = spin_couplings(field)
assert spin_field[0, 1] > 1e-8
assert max(spin_field[0, 0], spin_field[1, 1], spin_field[1, 0]) < 1e-9

# --- size of departures for working electrons ---
temp, mass, density = 300.0, 0.5, 5e12
q_th = np.sqrt(2 * mass * m_e * k_boltz * temp) / hbar * 1e-9
q_F = np.sqrt(4 * np.pi * density * 1e-14 / 8)   # 2 valleys, 2 spins, 2 layers
xdir = np.array([1.0, 0.0])
split_th, split_F = splitting(q_th * xdir), splitting(q_F * xdir)
H_half = hamiltonian(ideal, K / 2)
t_half = layer_coupling(H_half, C_BAND)
e_half = np.linalg.eigvalsh(H_half)[14] - e_bi[14]
assert t_half > 1e-3


def degrees(z):
    return np.degrees(np.angle(z))


print(f"lattice constant: {a:.2f} nm; layer spacing: {spacing:.2f} nm")
print(f"metal-chalcogen height: {half_thick:.2f} nm; decay: {decay:.2f} nm")
print(f"pp sigma, pi: {V_PP} eV at {R_PP} nm")
print(f"pd sigma, pi: {V_PD} eV at {R_PD} nm")
print(f"dd sigma, pi, delta: {V_DD} eV at {R_DD} nm")
print(f"site energies dz2,dxz,dyz,dxy,dx2-y2: {E_D.tolist()} eV")
print(f"site energy p: {E_P[0]:.1f} eV")
print(f"spin-orbit strength metal, chalcogen: {LAM_M}, {LAM_X} eV")
print(f"K wave vector: {K[0]:.3f} 1/nm")
print(f"separate-layer gap at K: {e_low[7] - e_low[6]:.3f} eV")
print(f"dz2 weight of c: {weight_c:.3f}")
print(f"dxy + dx2-y2 weight of v: {weight_v:.3f}")
print(f"rotation phase c lower: {degrees(eig_cL):.1f} degrees")
print(f"rotation phase c upper: {degrees(eig_cU):.1f} degrees")
print(f"rotation phase v lower: {degrees(eig_vL):.1f} degrees")
print(f"rotation phase v upper: {degrees(eig_vU):.1f} degrees")
print("phases of three metal paths:",
      np.round(np.degrees(np.angle(phases)), 1).tolist(), "degrees")
print(f"bare dz2-dz2 coupling at K: {t_bare:.1e} eV")
print(f"c-c coupling at K, 2H: {t_cc:.1e} eV")
print(f"v-v coupling at K, 2H: {t_vv * 1e3:.2f} meV")
print(f"c-c coupling at K, metals eclipsed: {t_eclipsed * 1e3:.2f} meV")
print(f"c-c coupling at K, 3R: {t_3r:.1e} eV")
print(f"bilayer c doublet splitting at K: {gap_K:.1e} eV")
print(f"common c shift by remote bands: {shift * 1e3:.2f} meV")
print(f"weight of c-derived state in other layer: {other_layer:.5f}")
print(f"its overlap with other layer's c state: {other_c:.1e}")
print(f"slope gamma of effective coupling: {gamma * 1e3:.3f} meV nm")
print(f"spread of slope over directions: {np.ptp(slopes)/gamma*100:.3f} %")
print(f"chosen temperature: {temp:.0f} K; mass: {mass:.1f} electron masses")
print(f"thermal energy: {k_boltz * temp / q_el * 1e3:.2f} meV")
print(f"thermal wave vector: {q_th:.3f} 1/nm")
print(f"spinless splitting there, along x: {split_th * 1e3:.3f} meV")
print(f"electron density: {density:.1e} cm^-2")
print(f"Fermi wave vector (eightfold): {q_F:.3f} 1/nm")
print(f"spinless splitting there, along x: {split_F * 1e3:.3f} meV")
print(f"c-c coupling at K, slip {slip:.2f} nm: {t_slip * 1e3:.3f} meV")
print(f"c-c coupling at K, strain {strain*100:.0f} %: {t_strain*1e3:.4f} meV")
print(f"c spin-orbit splitting in one layer: {so_split * 1e3:.3f} meV")
print(f"largest c-c element with spin-orbit, no field: {spin_zero.max():.1e} eV")
print(f"perpendicular field inside bilayer: {field_MVcm:.1f} MV/cm")
print(f"layer energy offset in field: {field * spacing * 1e3:.1f} meV")
print(f"lower-up to upper-down in field: {spin_field[0, 1] * 1e6:.3f} ueV")
print(f"lower-down to upper-up in field: {spin_field[1, 0]:.1e} eV")
print(f"same-spin c-c element in field: "
      f"{max(spin_field[0, 0], spin_field[1, 1]):.1e} eV")
print(f"coupling halfway Gamma-K: {t_half * 1e3:.1f} meV")
print(f"lowest empty level there minus that at K: {e_half:.3f} eV")
print("finished without a failed check")
```

It prints:

```
lattice constant: 0.32 nm; layer spacing: 0.62 nm
metal-chalcogen height: 0.16 nm; decay: 0.05 nm
pp sigma, pi: (1.0, -0.4) eV at 0.32 nm
pd sigma, pi: (3.5, -0.8) eV at 0.24 nm
dd sigma, pi, delta: (-0.8, 0.2, 0.2) eV at 0.32 nm
site energies dz2,dxz,dyz,dxy,dx2-y2: [0.0, 0.0, 0.0, -0.8, -0.8] eV
site energy p: -3.0 eV
spin-orbit strength metal, chalcogen: 0.08, 0.05 eV
K wave vector: 13.090 1/nm
separate-layer gap at K: 1.315 eV
dz2 weight of c: 0.843
dxy + dx2-y2 weight of v: 0.969
rotation phase c lower: 0.0 degrees
rotation phase c upper: -120.0 degrees
rotation phase v lower: 120.0 degrees
rotation phase v upper: 120.0 degrees
phases of three metal paths: [120.0, -120.0, 0.0] degrees
bare dz2-dz2 coupling at K: 4.2e-19 eV
c-c coupling at K, 2H: 2.0e-17 eV
v-v coupling at K, 2H: 6.08 meV
c-c coupling at K, metals eclipsed: 19.96 meV
c-c coupling at K, 3R: 2.1e-17 eV
bilayer c doublet splitting at K: 2.7e-15 eV
common c shift by remote bands: -2.26 meV
weight of c-derived state in other layer: 0.00217
its overlap with other layer's c state: 6.4e-18
slope gamma of effective coupling: 11.886 meV nm
spread of slope over directions: 0.141 %
chosen temperature: 300 K; mass: 0.5 electron masses
thermal energy: 25.85 meV
thermal wave vector: 0.582 1/nm
spinless splitting there, along x: 10.706 meV
electron density: 5.0e+12 cm^-2
Fermi wave vector (eightfold): 0.280 1/nm
spinless splitting there, along x: 5.947 meV
c-c coupling at K, slip 0.01 nm: 0.655 meV
c-c coupling at K, strain 1 %: 0.3192 meV
c spin-orbit splitting in one layer: 6.532 meV
largest c-c element with spin-orbit, no field: 3.7e-17 eV
perpendicular field inside bilayer: 1.0 MV/cm
layer energy offset in field: 62.0 meV
lower-up to upper-down in field: 25.396 ueV
lower-down to upper-up in field: 3.8e-17 eV
same-spin c-c element in field: 3.4e-17 eV
coupling halfway Gamma-K: 153.3 meV
lowest empty level there minus that at K: -0.176 eV
finished without a failed check
```
